# Bulk Out-of-Plane Bands from Slab States by Sine Projection: verification in Python

```python
"""Bulk out-of-plane band from slab eigenstates by discrete sine projection.

Result under test: for N layers, M = N + 1 and k_q = q*pi/M, the centroid
    Ebar_M(q) = sum_n |<q|psi_n>|^2 E_n = E(k_q) + (2/M) F(k_q),
where F depends on the two faces but not on N. Hence slabs M and p*M give
    E(k_q) = (p*Ebar_pM(p*q) - Ebar_M(q)) / (p - 1)   exactly.
Symbols: E(k) = t0 + 2 sum_r t_r cos(r k), bulk band; k = k_z * c, phase per
layer; hops = [t0, t1, ...]; left, right = modifications of the faces, with
layers counted inward from each face. Energies of the example are in mHa.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import toeplitz, eigh_tridiagonal
from scipy.optimize import brentq


def bulk_energy(k, hops):
    return hops[0] + 2 * sum(t * np.cos(r * k)
                             for r, t in enumerate(hops) if r > 0)


def momenta(layers):
    return np.pi * np.arange(1, layers + 1) / (layers + 1)


def slab(layers, hops, left, right):
    column = np.zeros(layers)
    column[:len(hops)] = hops
    h = toeplitz(column)
    a, b = len(left), len(right)
    h[:a, :a] += left
    h[layers - b:, layers - b:] += right[::-1, ::-1]
    return h


def project(h):
    """Slab energies, sine weights w[q, n], and centroids."""
    energies, states = np.linalg.eigh(h)
    n = len(h)
    sines = np.sqrt(2 / (n + 1)) * np.sin(
        np.outer(momenta(n), np.arange(1, n + 1)))
    weights = (sines @ states) ** 2
    return energies, weights, weights @ energies


def extrapolate(thin, thick, p=2):
    return (p * thick[p - 1::p] - thin) / (p - 1)


def face_sums(k, hops, left, right):
    """First-order sum F and second-order sum G of both faces."""
    first, second = np.zeros_like(k), np.zeros_like(k)
    for face in (left, right):
        size = max(len(face), len(hops) - 2)
        w = np.zeros((size, size))
        w[:len(face), :len(face)] = face
        for j in range(1, size + 1):
            for m in range(1, size + 1):
                if j + m < len(hops):
                    w[j - 1, m - 1] += hops[j + m]
        s = np.sin(np.outer(np.arange(1, size + 1), k))
        first += np.sum(s * (w @ s), axis=0)
        second += np.sum((w @ s) ** 2, axis=0)
    return first, second


def fit_hops(k, energies):
    design = np.column_stack([np.ones_like(k)] +
                             [2 * np.cos(r * k) for r in (1, 2, 3)])
    return np.linalg.lstsq(design, energies, rcond=None)[0]


def outer_face(shift, bond=0.0):
    return np.array([[shift, bond], [bond, 0.0]])


none = np.zeros((1, 1))

# Unmodified nearest-neighbour slab: sines are the eigenstates.
e, w, _ = project(slab(7, [0.3, -1.0], none, none))
assert np.allclose(e, bulk_energy(momenta(7), [0.3, -1.0]), atol=1e-12)
assert np.allclose(w, np.eye(7), atol=1e-12)

# Second-neighbour hopping: the cut acts as a shift t2 of the outer layers.
hops2 = [0.0, -1.0, 0.1]
_, w_cut, _ = project(slab(7, hops2, none, none))
cancel = np.array([[-hops2[2]]])
e, w, _ = project(slab(7, hops2, cancel, cancel))
assert np.allclose(e, bulk_energy(momenta(7), hops2), atol=1e-12)
assert np.allclose(w, np.eye(7), atol=1e-12)
assert np.max(np.abs(w_cut - np.eye(7))) > 1e-4

# General hopping range and arbitrary, unequal faces.
rng = np.random.default_rng(4)
for _ in range(5):
    hops = rng.normal(size=4)
    left, right = rng.normal(size=(2, 3, 3))
    left, right = left + left.T, right + right.T
    k = momenta(7)
    target = bulk_energy(k, hops)
    F, G = face_sums(k, hops, left, right)
    e, w, thin = project(slab(7, hops, left, right))
    assert np.allclose(thin - target, 2 * F / 8, atol=1e-11)
    spread = np.sum(w * (e[None, :] - target[:, None]) ** 2, axis=1)
    assert np.allclose(spread, 2 * G / 8, atol=1e-10)
    for p in (2, 3):
        thick = project(slab(8 * p - 1, hops, left, right))[2]
        assert np.allclose(extrapolate(thin, thick, p), target, atol=1e-11)
        # Thick slab with another face and a displaced energy zero.
        other = left + np.diag([0.2, -0.1, 0.3])
        F_other = face_sums(k, hops, other, right)[0]
        h = slab(8 * p - 1, hops, other, right) + 0.05 * np.eye(8 * p - 1)
        error = extrapolate(thin, project(h)[2], p) - target
        expected = (2 * (F_other - F) / 8 + p * 0.05) / (p - 1)
        assert np.allclose(error, expected, atol=1e-11)
        # Bounded eigenvalue errors and their worst case.
        e_thick, w_thick, _ = project(slab(8 * p - 1, hops, left, right))
        eta = 0.01
        bound = (p + 1) * eta / (p - 1)
        noisy = extrapolate(w @ (e + rng.uniform(-eta, eta, len(e))),
                            w_thick @ (e_thick + rng.uniform(
                                -eta, eta, len(e_thick))), p)
        assert np.max(np.abs(noisy - target)) <= bound + 1e-11
        worst = extrapolate(w @ (e - eta), w_thick @ (e_thick + eta), p)
        assert np.allclose(worst - target, bound, atol=1e-11)


# Nearest-neighbour slab with equal outer shifts: phase-shift quantization.
def phase(k, u):
    return np.arctan(u * np.sin(k) / (1 - u * np.cos(k)))


for u in (-0.9, -0.6, 0.6, 0.9):
    M, t = 12, -1.0
    face = np.array([[u * t]])
    e = np.linalg.eigvalsh(slab(M - 1, [0.0, t], face, face))
    roots = np.array([brentq(lambda x: x * M + 2 * phase(x, u) - n * np.pi,
                             0.0, np.pi, xtol=1e-14) for n in range(1, M)])
    assert np.allclose(e, 2 * t * np.cos(roots), atol=1e-11)

# Extrapolated ordered levels keep an error of order 1/M^2.
u, t, M = -0.6, -1.0, 400


def ordered_level(size, index):
    diagonal = np.zeros(size - 1)
    diagonal[[0, -1]] = u * t
    return eigh_tridiagonal(diagonal, np.full(size - 2, t),
                            eigvals_only=True)[index - 1]


k0, step = np.pi / 4, 1e-4
residual = (2 * ordered_level(2 * M, M // 2) - ordered_level(M, M // 4)
            - 2 * t * np.cos(k0))
slope = [-2 * t * np.sin(x) * phase(x, u) ** 2 for x in (k0 - step, k0 + step)]
predicted = -(slope[1] - slope[0]) / (2 * step) / M ** 2
# Next order in 1/M is neglected, hence two percent.
assert abs(residual / predicted - 1) < 0.02

# Thresholds and limiting energy of the surface states.
M = 12
for sign in (1, -1):
    for ratio, count in ((0.99, 0), (1.01, 1), (M / (M - 2) - 0.01, 1),
                         (M / (M - 2) + 0.01, 2)):
        face = np.array([[-sign * ratio]])
        e = np.linalg.eigvalsh(slab(M - 1, [0.0, -1.0], face, face))
        assert np.sum(np.abs(e) > 2 + 1e-9) == count
face = np.array([[-25.0]])
e = np.linalg.eigvalsh(slab(40, [0.0, -10.0], face, face))
bound_energy = -25.0 + 100.0 / -25.0
assert np.allclose(e[:2], bound_energy, atol=1e-9)

# Worked example.
hops = np.array([0.0, -10.0, 1.0, 0.0])
spacing = 12.0
shifts, bonds = (6.0, 4.0), (1.0, 1.0)
N1, N2 = 7, 15
M1 = N1 + 1
k = momenta(N1)
exact = bulk_energy(k, hops)
left, right = (outer_face(s, b) for s, b in zip(shifts, bonds))
e1, w1, c1 = project(slab(N1, hops, left, right))
e2, w2, c2 = project(slab(N2, hops, left, right))
recovered = extrapolate(c1, c2)
ordered2 = extrapolate(e1, e2)
width = np.sqrt(w1 @ e1 ** 2 - c1 ** 2)
assert np.allclose(recovered, exact, atol=1e-10)

A = sum(shifts) + 2 * hops[2]
B = sum(bonds)
fit1, fit2 = fit_hops(k, c1), fit_hops(k, recovered)
false_hops = np.array([A, B, -A / 2, -B]) / M1
assert np.allclose(fit1 - hops, false_hops, atol=1e-10)
assert np.allclose(fit2, hops, atol=1e-10)


def mass(t_mha):
    curvature = -2 * spacing ** 2 * sum(
        r * r * t for r, t in enumerate(t_mha)) * 1e-3
    return 1 / curvature


# Check the bulk mass from the curvature of the band itself.
h = 1e-3
second = (bulk_energy(h, hops) - 2 * bulk_energy(0.0, hops)
          + bulk_energy(-h, hops)) / h ** 2
assert abs(mass(hops) * second * 1e-3 * spacing ** 2 - 1) < 1e-5


def largest(values):
    return np.max(np.abs(values - exact))


def text(values, digits=4):
    return " ".join(f"{x:.{digits}f}" for x in np.round(values, digits) + 0.0)


mev = physical_constants["Hartree energy in eV"][0]  # meV per mHa
print("Bulk hoppings t0 t1 t2 t3 (mHa):", text(hops))
print(f"Layer spacing (bohr): {spacing:.1f}")
print("Outer-layer shifts, left right (mHa):", text(shifts, 1))
print("Outer-bond changes, left right (mHa):", text(bonds, 1))
print(f"Layers in thin and thick slab: {N1} {N2}")
print("Columns: q, k/pi, then in mHa: bulk, ordered level,")
print("  centroid, width, two-slab result")
for q in range(N1):
    print(q + 1, f"{k[q] / np.pi:.3f}",
          text([exact[q], e1[q], c1[q], width[q], recovered[q]]))
print("Thick-slab centroids at same k (mHa):", text(c2[1::2]))
print(f"Largest error, ordered levels, one slab (mHa): {largest(e1):.4f}")
print(f"Largest error, ordered levels, two slabs (mHa): "
      f"{largest(ordered2):.4f}")
print(f"Largest error, centroid, one slab (mHa): {largest(c1):.4f}")
print(f"  the same (meV): {largest(c1) * mev:.2f}")
print(f"Largest error, centroid, two slabs (mHa): {largest(recovered):.1e}")
clean = project(slab(N1, hops, none, none))[2]
print(f"Largest centroid error, unmodified faces (mHa): {largest(clean):.4f}")
print(f"Surface sums A and B (mHa): {A:.1f} {B:.1f}")
print("Fitted t0 t1 t2 t3, one slab (mHa):", text(fit1))
print("Fitted t0 t1 t2 t3, two slabs (mHa):", text(fit2))
print(f"Effective mass, bulk (electron masses): {mass(hops):.4f}")
print(f"Effective mass, one slab (electron masses): {mass(fit1):.4f}")
print(f"Effective mass, two slabs (electron masses): {mass(fit2):.4f}")
offset = 0.1
h_offset = slab(N2, hops, left, right) + offset * np.eye(N2)
misaligned = extrapolate(c1, project(h_offset)[2])
print(f"Energy-zero offset of thick slab (mHa): {offset:.1f}")
print(f"  resulting largest band error (mHa): {largest(misaligned):.4f}")

# Strongly attractive outer layers, with surface states below the band.
strong = -25.0
face = outer_face(strong, bonds[0])
band_min = bulk_energy(0.0, hops)
full, reduced, outside, levels = [], [], [], []
for layers in (N1, N2):
    e, w, c = project(slab(layers, hops, face, face))
    keep = e >= band_min
    full.append(c)
    reduced.append((w[:, keep] @ e[keep]) / w[:, keep].sum(axis=1))
    outside.append(int(np.sum(~keep)))
    levels.append(e)
strong_full = extrapolate(*full)
strong_reduced = extrapolate(*reduced)
assert outside == [2, 2]
assert np.allclose(strong_full, exact, atol=1e-10)
assert largest(strong_reduced) > 0.01
print(f"Strong case, outer-layer shift at both faces (mHa): {strong:.1f}")
print(f"Bulk band minimum (mHa): {band_min:.4f}")
print("Surface states, thin and thick slab:", *outside)
print("Surface-state energies, thin slab (mHa):", text(levels[0][:2]))
print("Surface-state energies, thick slab (mHa):", text(levels[1][:2]))
print(f"Largest error, ordered levels, one slab (mHa): "
      f"{largest(levels[0]):.4f}")
print(f"Largest error, centroid, one slab (mHa): {largest(full[0]):.4f}")
print(f"Largest error, two slabs, all states (mHa): "
      f"{largest(strong_full):.1e}")
print(f"Largest error, two slabs, surface states dropped (mHa): "
      f"{largest(strong_reduced):.4f}")
print("success")
```

Output:

```
Bulk hoppings t0 t1 t2 t3 (mHa): 0.0000 -10.0000 1.0000 0.0000
Layer spacing (bohr): 12.0
Outer-layer shifts, left right (mHa): 6.0 4.0
Outer-bond changes, left right (mHa): 1.0 1.0
Layers in thin and thick slab: 7 15
Columns: q, k/pi, then in mHa: bulk, ordered level,
  centroid, width, two-slab result
1 0.125 -17.0634 -16.6060 -16.3534 2.0377 -17.0634
2 0.250 -14.1421 -12.5039 -11.9350 3.0613 -14.1421
3 0.375 -9.0679 -6.1928 -5.8539 3.1714 -9.0679
4 0.500 -2.0000 1.2339 1.0000 3.1623 -2.0000
5 0.625 6.2395 8.6479 8.1468 2.9849 6.2395
6 0.750 14.1421 15.2699 14.9350 2.2647 14.1421
7 0.875 19.8918 20.1510 20.0605 1.1749 19.8918
Thick-slab centroids at same k (mHa): -16.7084 -13.0386 -7.4609 -0.5000 7.1931 14.5386 19.9762
Largest error, ordered levels, one slab (mHa): 3.2339
Largest error, ordered levels, two slabs (mHa): 0.1769
Largest error, centroid, one slab (mHa): 3.2139
  the same (meV): 87.46
Largest error, centroid, two slabs (mHa): 2.8e-14
Largest centroid error, unmodified faces (mHa): 0.5000
Surface sums A and B (mHa): 12.0 2.0
Fitted t0 t1 t2 t3, one slab (mHa): 1.5000 -9.7500 0.2500 -0.2500
Fitted t0 t1 t2 t3, two slabs (mHa): 0.0000 -10.0000 1.0000 0.0000
Effective mass, bulk (electron masses): 0.5787
Effective mass, one slab (electron masses): 0.3157
Effective mass, two slabs (electron masses): 0.5787
Energy-zero offset of thick slab (mHa): 0.1
  resulting largest band error (mHa): 0.2000
Strong case, outer-layer shift at both faces (mHa): -25.0
Bulk band minimum (mHa): -18.0000
Surface states, thin and thick slab: 2 2
Surface-state energies, thin slab (mHa): -28.0980 -28.0900
Surface-state energies, thick slab (mHa): -28.0940 -28.0940
Largest error, ordered levels, one slab (mHa): 13.9479
Largest error, centroid, one slab (mHa): 12.0000
Largest error, two slabs, all states (mHa): 2.1e-14
Largest error, two slabs, surface states dropped (mHa): 2.2606
success
```
